# Damped oscillations and the valley ahead of a retracting film rim: verification in Python

```python
# RESULT UNDER TEST
# Ahead of a retracting film edge, surface diffusion gives L^3 u''' = u, with
# u = thickness minus far thickness h0, L = (B/V)^(1/3), V = edge speed and
# B = surface-diffusion (Mullins) coefficient. The decaying solutions oscillate:
# extrema are 2 pi L/sqrt(3) apart with ratio -exp(-pi/sqrt(3)), so a valley forms.
# For small contact angle theta: u = theta L f0(eta) + h0 f1(eta), eta = distance/L,
# where f0 is the quasi-steady shape and f1 the first correction for rim growth.
# Scaled simulation units: height h0, length h0/theta, time h0^4/(theta^4 B).
import numpy as np
from scipy.constants import k as k_boltzmann, atomic_mass
from scipy.integrate import solve_bvp, trapezoid, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

ROOT3 = np.sqrt(3.0)


def f0(eta):
    return 2 / ROOT3 * np.exp(-eta / 2) * np.sin(ROOT3 * eta / 2)


def f0_slope(eta):
    phase = ROOT3 * eta / 2
    return np.exp(-eta / 2) * (np.cos(phase) - np.sin(phase) / ROOT3)


def f1(eta):
    phase = ROOT3 * eta / 2
    edge_part = -np.exp(-eta / 2) * (np.cos(phase) + np.sin(phase) / ROOT3)
    return -eta * f0(eta) / 2 + eta**2 * f0_slope(eta) / 12 + edge_part


# Decaying modes of u''' = sign * u, from the first-order system.
# Sign -1 is the steady equation for an advancing edge. A no-flux advancing edge
# never becomes quasi-steady, so that root does not describe its actual tail.
def decaying_modes(sign):
    matrix = np.array([[0, 1, 0], [0, 0, 1], [sign, 0, 0]], float)
    values = np.linalg.eigvals(matrix)
    return values[values.real < 0]


retracting = decaying_modes(+1)
advancing = decaying_modes(-1)
assert len(retracting) == 2
assert np.allclose(retracting.real, -0.5)
assert np.allclose(np.abs(retracting.imag), ROOT3 / 2)
assert len(advancing) == 1 and abs(advancing[0].imag) < 1e-10

spacing = 2 * np.pi / ROOT3
extremum_ratio = -np.exp(-np.pi / ROOT3)
eta_peak = 2 * np.pi / (3 * ROOT3)
eta_valley = eta_peak + spacing
peak_coefficient = np.exp(-np.pi / (3 * ROOT3))
valley_coefficient = np.exp(-4 * np.pi / (3 * ROOT3))


# Time-dependent small-slope film with a moving, no-flux contact line.
# The unknown is u = h - 1: u = -1 at the contact line and 0 far ahead.
def simulate(dx, time_fraction, domain=900.0, final_length=30.0):
    n = int(round(domain / dx))
    x = dx * np.arange(1, n + 1)
    u = -np.exp(-x) * (1 - x**2 / 6)
    speed, time, retraction = 1.0, 0.0, 0.0
    # known contact-line height and slope enter as constants
    fourth_const = np.zeros(n)
    fourth_const[0] = (4 - 2 * dx) / dx**4
    fourth_const[1] = -1 / dx**4
    first_const = np.zeros(n)
    first_const[0] = 1 / (2 * dx)
    base = np.zeros((5, n))
    base[0, 2:] = 1 / dx**4
    base[1, 1:] = -4 / dx**4
    base[2, :] = 6 / dx**4
    base[2, 0] = 7 / dx**4
    base[3, :-1] = -4 / dx**4
    base[4, :-2] = 1 / dx**4
    half = dx**3 / 2
    rows = []
    for _ in range(20000):
        dt = 0.01 + time_fraction * time
        gradient = first_const.copy()
        gradient[:-1] += u[1:] / (2 * dx)
        gradient[1:] -= u[:-1] / (2 * dx)
        band = base.copy()
        band[2] += 1 / dt
        band[1, 1:] -= speed / (2 * dx)
        band[3, :-1] += speed / (2 * dx)
        source = u / dt - fourth_const + speed * (first_const - gradient)
        solution = solve_banded((2, 2), band,
                                np.column_stack((source, gradient)),
                                check_finite=False)
        p, r = solution[:, 0], solution[:, 1]
        # the flux leaving the half cell at the contact line fixes the speed
        constant = (p[1] - 4 * p[0] - 3 + 2 * dx
                    - half * speed * (p[0] - u[0]))
        factor = r[1] - 4 * r[0] - half * (1 + u[0] + speed * r[0])
        speed = -constant / factor
        u = p + speed * r
        time += dt
        retraction += speed * dt
        top = int(np.argmax(u))
        low = top + int(np.argmin(u[top:]))
        rows.append((time, retraction, np.cbrt(1 / speed),
                     u[top], u[low], x[low]))
        if time > 100 and rows[-1][2] >= final_length:
            break
    else:
        raise AssertionError("simulation did not reach its final length")
    volume = dx * np.sum(u) - dx / 2
    return np.array(rows), volume


def touching_state(rows):
    after = int(np.argmax(rows[:, 4] <= -1))
    assert after > 0
    a, b = rows[after - 1], rows[after]
    weight = (-1 - a[4]) / (b[4] - a[4])
    return a + weight * (b - a)


fine, fine_volume = simulate(0.25, 0.004)
coarse, _ = simulate(0.5, 0.008)
touch = touching_state(fine)
touch_coarse = touching_state(coarse)
touch_shift = abs(touch_coarse[1] / touch[1] - 1)
assert touch_shift < 0.03
# the initial profile has excess area -2/3; retraction adds swept film area
volume_error = fine_volume - (fine[-1, 1] - 2 / 3)
assert abs(volume_error) < 0.02, volume_error

late_L, late_peak, late_valley = fine[-1, 2:5]
leading_values = np.array([peak_coefficient * late_L,
                           -valley_coefficient * late_L, late_L**2])
corrections = np.array([f1(eta_peak), f1(eta_valley), -5 * late_L / 3])
simulated_values = np.array([late_peak, late_valley, fine_volume])
leading_error = np.abs(simulated_values - leading_values)
corrected_error = np.abs(simulated_values - leading_values - corrections)
assert np.all(corrected_error < leading_error / 3), (leading_error,
                                                     corrected_error)
assert late_valley < 0 < late_peak
leading_touch = 1 / valley_coefficient**2
corrected_touch_L = (1 + f1(eta_valley)) / valley_coefficient


# Full-curvature steady shape in arclength, all lengths in units of L
def shape_equations(s, y):
    return np.vstack((np.sin(y[1]), y[2], y[0]))


def solve_shapes(angles_degrees):
    s = np.linspace(0, 30, 601)
    theta = np.radians(angles_degrees[0])
    guess = theta * np.vstack((f0(s), f0_slope(s), -f0(s) - f0_slope(s)))
    results = []
    for degrees in angles_degrees:
        angle = np.radians(degrees)
        guess = guess * angle / theta

        def boundary(left, right, angle=angle):
            return np.array([left[0], left[1] - angle, np.sum(right)])

        result = solve_bvp(shape_equations, boundary, s, guess,
                           tol=1e-8, max_nodes=50000)
        assert result.success, result.message
        results.append(result)
        s, guess, theta = result.x, result.y, angle
    return results


def measure_shape(result):
    s = np.linspace(0, 30, 12001)
    u, psi, _ = result.sol(s)
    x = cumulative_trapezoid(np.cos(psi), s, initial=0)
    area = trapezoid(u * np.cos(psi), s)
    changes = np.where(psi[:-1] * psi[1:] < 0)[0][:4]
    places = [brentq(lambda q: result.sol(q)[1], s[i], s[i + 1])
              for i in changes]
    heights = np.array([result.sol(q)[0] for q in places])
    return heights, np.interp(places, s, x), area


contact_degrees = 130.0
shapes = solve_shapes([0.5, 20, 40, 60, 80, 100, 115, contact_degrees])
small_heights, small_places, small_area = measure_shape(shapes[0])
small_angle = np.radians(0.5)
assert np.allclose(small_heights[:2] / small_angle,
                   [peak_coefficient, -valley_coefficient], rtol=2e-3)
assert abs(small_area / small_angle - 1) < 2e-3
heights, places, area = measure_shape(shapes[-1])
tail_ratio = heights[3] / heights[2]
tail_spacing = places[3] - places[2]
assert heights[0] > 0 > heights[1]
assert abs(tail_ratio / extremum_ratio - 1) < 0.01
assert abs(tail_spacing / spacing - 1) < 0.01

# Gold on silica: rough typical inputs, SI units
temperature, melting = 900.0, 1337.0
diffusivity, surface_energy, atomic_volume = 1e-12, 1.4, 1.7e-29
film, edge_speed = 60e-9, 0.03e-9
B = (diffusivity * surface_energy * atomic_volume**(4 / 3)
     / (k_boltzmann * temperature))
L = (B / edge_speed)**(1 / 3)
rim_excess = heights[0] * L
valley_depth = -heights[1] * L
depth_reduction = f1(eta_valley) * film
retracted = area * L**2 / film
duration = 0.4 * retracted / edge_speed
unsteadiness = film / (2 * area * L)

# Rough sizes of some neglected effects. Lattice diffusion is not included and can
# be far larger than the wetting and stress terms. The 10 MPa stress assumes a
# relaxed film, and the vapour pressure is set well above that of gold at 900 K.
hamaker, stress, modulus = 4e-19, 1e7, 8e10
wetting_ratio = hamaker / (2 * np.pi * film**4) / (surface_energy / L**2)
stress_ratio = 2 * stress**2 * L / (modulus * surface_energy)
stiffness_change = 0.30
length_change = (1 + stiffness_change)**(1 / 3) - 1
vapour_pressure, gold_mass = 1e-7, 197 * atomic_mass
evaporation = (vapour_pressure * atomic_volume * duration
               / np.sqrt(2 * np.pi * gold_mass * k_boltzmann * temperature))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("LINEAR TAIL")
show("decay rate times L", -retracting[0].real)
show("wavenumber times L", abs(retracting[0].imag))
show("extremum spacing / L", spacing)
show("successive extremum ratio", extremum_ratio)
show("steady equation for advancing edge, sole decay root times L", advancing[0].real)
print("SMALL-ANGLE RIM")
show("peak excess / (theta L)", peak_coefficient)
show("valley depth / (theta L)", valley_coefficient)
show("peak correction / h0", f1(eta_peak))
show("valley correction / h0", f1(eta_valley))
print("SIMULATION, valley touches substrate")
show("retraction, units h0/theta", touch[1])
show("leading estimate, units h0/theta", leading_touch)
show("L, units h0/theta", touch[2])
show("L from corrected formula, units h0/theta", corrected_touch_L)
show("time, units h0^4/(theta^4 B)", touch[0])
show("peak excess / h0", touch[3])
show("valley distance from edge, units h0/theta", touch[5])
show("mesh and time-step shift of retraction", 100 * touch_shift, "%", 2)
print("SIMULATION, late mathematical continuation")
show("L, units h0/theta", late_L)
show("volume-balance error, units h0^2/theta", volume_error, digits=2)
for name, sim, lead, corr in zip(("peak u/h0", "valley u/h0", "excess area"),
                                 simulated_values, leading_values, corrections):
    print(f"{name}: simulated {sim:.4g}, leading {lead:.4g}, "
          f"corrected {lead + corr:.4g}")
print("FULL CURVATURE")
show("contact angle", contact_degrees, "degrees")
show("peak excess / L", heights[0])
show("valley depth / L", -heights[1])
show("excess area / L^2", area)
show("far-tail extremum ratio", tail_ratio)
show("far-tail spacing / L", tail_spacing)
print("GOLD EXAMPLE, rough inputs")
show("temperature", temperature, "K")
show("surface diffusivity", diffusivity, "m2/s")
show("surface energy", surface_energy, "J/m2")
show("atomic volume", atomic_volume * 1e27, "nm3")
show("film thickness", film * 1e9, "nm")
show("edge speed", edge_speed * 1e9, "nm/s")
show("B", B * 1e36, "nm4/s", 3)
show("L", L * 1e9, "nm", 3)
show("extremum spacing, leading", spacing * L * 1e9, "nm", 3)
show("rim excess, leading", rim_excess * 1e9, "nm", 3)
show("valley depth, leading", valley_depth * 1e9, "nm", 3)
show("unsteady depth reduction, small-slope estimate",
     depth_reduction * 1e9, "nm", 2)
show("retracted distance, leading", retracted * 1e9, "nm", 3)
show("time, leading", duration / 3600, "h", 2)
print("SOME NEGLECTED EFFECTS, rough sizes (lattice diffusion not included)")
show("rim growth rate / edge speed", unsteadiness, digits=2)
show("wetting force / capillarity", wetting_ratio, digits=2)
show("stress (10 MPa) / capillarity", stress_ratio, digits=2)
show("L change for 30% stiffness change", 100 * length_change, "%", 2)
show("thickness evaporated, upper bound", evaporation * 1e9, "nm", 2)
show("temperature / melting temperature", temperature / melting, digits=2)
print("PASS")
```

It prints:

```
LINEAR TAIL
decay rate times L: 0.5
wavenumber times L: 0.866
extremum spacing / L: 3.628
successive extremum ratio: -0.163
steady equation for advancing edge, sole decay root times L: -1
SMALL-ANGLE RIM
peak excess / (theta L): 0.5463
valley depth / (theta L): 0.08906
peak correction / h0: -0.8766
valley correction / h0: 0.3045
SIMULATION, valley touches substrate
retraction, units h0/theta: 179.1
leading estimate, units h0/theta: 126.1
L, units h0/theta: 14.26
L from corrected formula, units h0/theta: 14.65
time, units h0^4/(theta^4 B): 2.187e+05
peak excess / h0: 6.917
valley distance from edge, units h0/theta: 67.5
mesh and time-step shift of retraction: 0.03 %
SIMULATION, late mathematical continuation
L, units h0/theta: 30.02
volume-balance error, units h0^2/theta: -0.0052
peak u/h0: simulated 15.52, leading 16.4, corrected 15.52
valley u/h0: simulated -2.386, leading -2.673, corrected -2.369
excess area: simulated 849.7, leading 900.9, corrected 850.9
FULL CURVATURE
contact angle: 130 degrees
peak excess / L: 0.9765
valley depth / L: 0.1618
excess area / L^2: 1.489
far-tail extremum ratio: -0.163
far-tail spacing / L: 3.627
GOLD EXAMPLE, rough inputs
temperature: 900 K
surface diffusivity: 1e-12 m2/s
surface energy: 1.4 J/m2
atomic volume: 0.017 nm3
film thickness: 60 nm
edge speed: 0.03 nm/s
B: 4.92e+05 nm4/s
L: 254 nm
extremum spacing, leading: 922 nm
rim excess, leading: 248 nm
valley depth, leading: 41.1 nm
unsteady depth reduction, small-slope estimate: 18 nm
retracted distance, leading: 1.6e+03 nm
time, leading: 5.9 h
SOME NEGLECTED EFFECTS, rough sizes (lattice diffusion not included)
rim growth rate / edge speed: 0.079
wetting force / capillarity: 0.00023
stress (10 MPa) / capillarity: 0.00045
L change for 30% stiffness change: 9.1 %
thickness evaporated, upper bound: 0.23 nm
temperature / melting temperature: 0.67
PASS
```
